# When is excited-state absorption minor in a 193 nm resist exposure?: verification in Python

```python
# Result under test: for one weak pulse, the ratio R of excited-state to
# ground-state absorption events is at most about s1*F/2, whatever s0 is.
# Population that survives between pulses accumulates and raises R.
# s0, s1: ground and excited cross sections (cm^2); F: photons/cm^2;
# x = s0*F; r = s1/s0; u = pulse length / excited-state lifetime;
# D = relative change of total absorption from its linear value;
# q = surviving fraction of the excited population between two pulses.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def flat(s):
    return 1.0


def falling(s):
    return 2.0 * (1.0 - s)


def two_humps(s):
    return 1.0 - 0.9 * np.cos(4 * np.pi * s)


def raw_bell(s):
    return np.exp(-0.5 * ((s - 0.5) / 0.12) ** 2)


bell_area = quad(raw_bell, 0, 1)[0]


def bell(s):
    return raw_bell(s) / bell_area


def integrate_pulse(x, r, u, shape=flat):
    """Rate equations over one pulse: returns R, D and final n1."""
    def rhs(s, y):
        n1 = y[0]
        p = shape(s)
        ground_rate = x * p * (1 - n1)
        return [ground_rate - u * n1, ground_rate, r * x * p * n1]
    sol = solve_ivp(rhs, (0, 1), [0, 0, 0], method="DOP853",
                    rtol=1e-10, atol=1e-18, max_step=0.02)
    n1, ground, esa = sol.y[:, -1]
    return esa / ground, (ground + esa) / x - 1, n1


def ratio_no_decay(x, r):
    return r * (x / (-np.expm1(-x)) - 1)


def decay_factor(u):
    return (u - 1 + np.exp(-u)) / u**2


def integrate_train(x, r, q, pulses, substeps=20):
    """Midpoint integration in fluence, pulse by pulse."""
    n1 = ground = esa = 0.0
    h = x / substeps
    for _ in range(pulses):
        for _ in range(substeps):
            middle = n1 + 0.5 * h * (1 - n1)
            ground += h * (1 - middle)
            esa += r * h * middle
            n1 += h * (1 - middle)
        last = n1
        n1 *= q
    return esa / ground, last


def train_factor(q, pulses):
    return (0.5 + q / (1 - q)
            - q * (1 - q**pulses) / (pulses * (1 - q) ** 2))


# Example inputs: illustrative values for a slow ArF scan; a faster scan
# at the same dose needs fewer, stronger pulses and gives a larger R
wavelength_nm = 193.0
pulse_mJ = 0.1            # mJ/cm^2
s0 = 1e-17                # cm^2
s1 = 1e-16                # cm^2, deliberately strong
pulse_ns = 50.0
lifetime_ns = 10.0
rep_rate = 6000.0         # Hz
pulses = 200
density = 1e20            # chromophores per cm^3
thickness_nm = 100.0
reflectance = 0.01        # at the bottom of the resist
pair_radius_nm = 3.0      # reach of pair annihilation
two_photon = 1e-49        # cm^4 s
heat_capacity = 1.8       # J/(cm^3 K)

photon_J = const.h * const.c / (wavelength_nm * 1e-9)
F = pulse_mJ * 1e-3 / photon_J
x = s0 * F
r = s1 / s0
u = pulse_ns / lifetime_ns
excited = -np.expm1(-x)
assert 0.0009 < excited < 0.0011

# Closed form without decay, at strong excitation and for all shapes;
# decay must lower R for each shape
for shape in (flat, falling, two_humps, bell):
    R_strong, _, n_strong = integrate_pulse(0.8, 4.0, 0.0, shape)
    assert abs(R_strong / ratio_no_decay(0.8, 4.0) - 1) < 1e-6
    assert abs(n_strong - (1 - np.exp(-0.8))) < 1e-7
    for u_try in (0.3, 5.0):
        R_try = integrate_pulse(0.8, 4.0, u_try, shape)[0]
        assert R_try < ratio_no_decay(0.8, 4.0)

# Example pulse: weak-pulse laws with and without decay
R_limit, D_limit, n_end = integrate_pulse(x, r, 0.0)
R_decay, D_decay, n_decay = integrate_pulse(x, r, u)
assert abs(n_end / excited - 1) < 1e-7
assert abs(R_limit / (s1 * F / 2) - 1) < 1e-3
assert abs(D_limit / ((s1 - s0) * F / 2) - 1) < 1e-3
assert abs(R_decay / (s1 * F * decay_factor(u)) - 1) < 2e-3
assert abs(D_decay / ((s1 - s0) * F * decay_factor(u)) - 1) < 2e-3
# Equal cross sections: ESA occurs, total absorption stays linear
R_equal, D_equal, _ = integrate_pulse(x, 1.0, 0.0)
assert R_equal > 1e-4 and abs(D_equal) < 1e-8

# A thousandfold weaker ground absorption leaves R almost unchanged
weak_s0 = s0 / 1000
R_weak, _, n_weak = integrate_pulse(weak_s0 * F, s1 / weak_s0, 0.0)
assert abs(R_weak / R_limit - 1) < 1e-3

# Energy fluence of a single pulse at which R reaches 10 percent
F_ten = brentq(lambda f: ratio_no_decay(s0 * f, r) - 0.1, 1e14, 1e17)
fluence_ten = F_ten * photon_J * 1e3
assert abs(integrate_pulse(s0 * F_ten, r, 0.0)[0] - 0.1) < 1e-6
assert abs(F_ten / (0.2 / s1) - 1) < 0.01

# Pulse train with long-lived states (every excitation enters them)
period_us = 1e6 / rep_rate
train = {}
for life_us in (20.0, 1000.0):
    q = np.exp(-period_us / life_us)
    train[life_us] = integrate_train(x, r, q, pulses)
    predicted = s1 * F * train_factor(q, pulses)
    assert abs(train[life_us][0] / predicted - 1) < 0.01
R_stored, n_stored = integrate_train(x, r, 1.0, pulses)
assert abs(R_stored / ratio_no_decay(pulses * x, r) - 1) < 1e-4
assert abs(n_stored - (1 - np.exp(-pulses * x))) < 1e-6


def train_excess(life_us):
    q_try = np.exp(-period_us / life_us)
    return s1 * F * train_factor(q_try, pulses) - 0.1


life_ten_us = brentq(train_excess, 100.0, 10000.0)
q_ten = np.exp(-period_us / life_ten_us)
R_check = integrate_train(x, r, q_ten, pulses)[0]
assert abs(R_check / 0.1 - 1) < 0.02


# Upper state lost for good instead of returning to level 1
def loss_rhs(s, y):
    n0, n1 = y[0], y[1]
    return [-x * n0, x * n0 - r * x * n1, x * n0, r * x * n1]


loss = solve_ivp(loss_rhs, (0, 1), [1, 0, 0, 0], method="DOP853",
                 rtol=1e-11, atol=1e-18, max_step=0.02).y[:, -1]
loss_change = (loss[3] / loss[2]) / R_limit - 1
assert abs(loss_change + s1 * F / 3) < 3e-5

# Fixed orientations, light polarized along z: average over directions
# of the ground moment and over rotations of the excited moment about it
cosines, weights = np.polynomial.legendre.leggauss(12)
turns = 2 * np.pi * np.arange(16) / 16
parallel = perpendicular = 0.0
for c, w in zip(cosines, weights):
    z_excited = -np.sqrt(1 - c * c) * np.cos(turns)
    parallel += 0.5 * w * 9 * c**2 * c**2
    perpendicular += 0.5 * w * 9 * c**2 * np.mean(z_excited**2)
assert abs(parallel - 9 / 5) < 1e-12
assert abs(perpendicular - 3 / 5) < 1e-12

# Sizes of other neglected effects
antinode = (1 + np.sqrt(reflectance)) ** 2
worst_single = R_limit * parallel * antinode
flux = F / (pulse_ns * 1e-9)
two_photon_ratio = two_photon * flux / s0
excited_density = density * excited
pair_volume = 4 * np.pi / 3 * (pair_radius_nm * 1e-7) ** 3
pair_chance = -np.expm1(-excited_density * pair_volume)
heating = density * s0 * pulse_mJ * 1e-3 / heat_capacity
attenuation = -np.expm1(-density * s0 * thickness_nm * 1e-7)
molar = const.N_A / (1000 * np.log(10))

print(f"wavelength: {wavelength_nm:.0f} nm")
print(f"photon energy: {photon_J / const.e:.3f} eV")
print(f"photon energy: {photon_J:.4e} J")
print(f"pulse fluence: {pulse_mJ:.1f} mJ/cm^2")
print(f"photon fluence F: {F:.3e} cm^-2")
print(f"s0: {s0:.1e} cm^2; s1: {s1:.1e} cm^2")
print(f"molar absorptivity, ground: {s0 * molar:.0f} L/(mol cm)")
print(f"molar absorptivity, excited: {s1 * molar:.0f} L/(mol cm)")
print(f"x = s0 F: {x:.3e}; s1 F: {s1 * F:.3e}")
print(f"excited fraction, no decay: {100 * excited:.4f} %")
print(f"pulse length: {pulse_ns:.0f} ns; lifetime: {lifetime_ns:.0f} ns")
print(f"u: {u:.1f}; decay factor g: {decay_factor(u):.4f}")
print(f"excited at pulse end, with decay: {100 * n_decay:.4f} %")
print(f"R, no decay: {100 * R_limit:.3f} %")
print(f"R, with decay: {100 * R_decay:.3f} %")
print(f"D, no decay: {100 * D_limit:.3f} %")
print(f"D, with decay: {100 * D_decay:.3f} %")
print(f"R for s1 = s0, no decay: {100 * R_equal:.4f} %")
print(f"weaker ground absorber, s0: {weak_s0:.1e} cm^2")
print(f"  its excited fraction: {100 * n_weak:.2e} %")
print(f"  its R, no decay: {100 * R_weak:.3f} %")
print(f"pulse fluence for R = 10 %: {fluence_ten:.2f} mJ/cm^2")
print(f"y1/y2 for equal products, no decay: {R_limit:.5f}")
print(f"y1/y2 for equal products, with decay: {R_decay:.5f}")
print(f"repetition rate: {rep_rate:.0f} Hz; period: {period_us:.1f} us")
print(f"pulses: {pulses}; dose: {pulses * pulse_mJ:.0f} mJ/cm^2")
for life_us, (R_train, n_train) in train.items():
    print(f"long-lived state, lifetime {life_us:.0f} us:")
    print(f"  survival q: {np.exp(-period_us / life_us):.3e}")
    print(f"  R over exposure: {100 * R_train:.3f} %")
    print(f"  excited after last pulse: {100 * n_train:.3f} %")
print(f"no decay at all, R over exposure: {100 * R_stored:.1f} %")
print(f"  excited after last pulse: {100 * n_stored:.1f} %")
print(f"lifetime for R = 10 %: {life_ten_us / 1000:.2f} ms")
print(f"one-pulse R change if upper state is lost: {100 * loss_change:.3f} %")
print(f"orientation factor, parallel: {parallel:.2f}")
print(f"orientation factor, perpendicular: {perpendicular:.2f}")
print(f"bottom reflectance: {100 * reflectance:.0f} %")
print(f"standing-wave peak factor: {antinode:.2f}")
print(f"R at standing-wave peak, parallel, no decay: {100 * worst_single:.2f} %")
print(f"two-photon cross section: {two_photon:.0e} cm^4 s")
print(f"two-photon / ground absorption: {two_photon_ratio:.1e}")
print(f"stimulated emission, size x/2: {100 * x / 2:.3f} %")
print(f"chromophore density: {density:.0e} cm^-3")
print(f"excited density, one pulse, no decay: {excited_density:.2e} cm^-3")
print(f"pair-annihilation radius: {pair_radius_nm:.0f} nm")
print(f"chance of excited neighbour, one pulse: {100 * pair_chance:.2f} %")
print(f"heat capacity: {heat_capacity:.1f} J/(cm^3 K)")
print(f"heating per pulse, chromophores only, no heat loss: {heating:.3f} K")
print(f"film thickness: {thickness_nm:.0f} nm")
print(f"absorbed by chromophores in film: {100 * attenuation:.2f} %")
print("no test failed")
```

Running it gives:

```
wavelength: 193 nm
photon energy: 6.424 eV
photon energy: 1.0292e-18 J
pulse fluence: 0.1 mJ/cm^2
photon fluence F: 9.716e+13 cm^-2
s0: 1.0e-17 cm^2; s1: 1.0e-16 cm^2
molar absorptivity, ground: 2615 L/(mol cm)
molar absorptivity, excited: 26154 L/(mol cm)
x = s0 F: 9.716e-04; s1 F: 9.716e-03
excited fraction, no decay: 0.0971 %
pulse length: 50 ns; lifetime: 10 ns
u: 5.0; decay factor g: 0.1603
excited at pulse end, with decay: 0.0193 %
R, no decay: 0.486 %
R, with decay: 0.156 %
D, no decay: 0.437 %
D, with decay: 0.140 %
R for s1 = s0, no decay: 0.0486 %
weaker ground absorber, s0: 1.0e-20 cm^2
  its excited fraction: 9.72e-05 %
  its R, no decay: 0.486 %
pulse fluence for R = 10 %: 2.05 mJ/cm^2
y1/y2 for equal products, no decay: 0.00486
y1/y2 for equal products, with decay: 0.00156
repetition rate: 6000 Hz; period: 166.7 us
pulses: 200; dose: 20 mJ/cm^2
long-lived state, lifetime 20 us:
  survival q: 2.404e-04
  R over exposure: 0.486 %
  excited after last pulse: 0.097 %
long-lived state, lifetime 1000 us:
  survival q: 8.465e-01
  R over exposure: 5.669 %
  excited after last pulse: 0.629 %
no decay at all, R over exposure: 100.3 %
  excited after last pulse: 17.7 %
lifetime for R = 10 %: 1.81 ms
one-pulse R change if upper state is lost: -0.323 %
orientation factor, parallel: 1.80
orientation factor, perpendicular: 0.60
bottom reflectance: 1 %
standing-wave peak factor: 1.21
R at standing-wave peak, parallel, no decay: 1.06 %
two-photon cross section: 1e-49 cm^4 s
two-photon / ground absorption: 1.9e-11
stimulated emission, size x/2: 0.049 %
chromophore density: 1e+20 cm^-3
excited density, one pulse, no decay: 9.71e+16 cm^-3
pair-annihilation radius: 3 nm
chance of excited neighbour, one pulse: 1.09 %
heat capacity: 1.8 J/(cm^3 K)
heating per pulse, chromophores only, no heat loss: 0.056 K
film thickness: 100 nm
absorbed by chromophores in film: 1.00 %
no test failed
```
